\section*{Appendix: Response of the concerted reorganization energy to geometry, size and solvent}

\subsection*{Question}

A phenol (D) gives an electron to an oxidant (A) and a proton to a base (B) in one concerted step. The directions D$\to$A and D$\to$B are perpendicular, and the solvent is acetonitrile. The complex is treated as three spheres in a dielectric continuum. One feature is then changed at a time: (a) the angle between the two transfers, (b) the radius of the donor, (c) the distance to the oxidant, (d) the static permittivity of the solvent, (e) the direction of the proton transfer relative to the electron transfer. In which direction does the solvent reorganization energy $\lambda$ move in each case, and by how much?

\subsection*{Two solvent coordinates}

Let $z_i$ be the charge of sphere $i$ in units of the elementary charge $e$, and let $v_i$ be the energy of a unit positive charge on that sphere in the potential of the slow, inertial solvent polarization. The order of the spheres is D, A, B. The solvent responds linearly, with the same response matrix $K$ in every charge state. State $I$ then has the free energy
\begin{equation}
G_I(v)=G_I^\circ+\tfrac12\,(v+Kz_I)^{T}K^{-1}(v+Kz_I).
\end{equation}
Electron transfer and proton transfer change the charges by
\begin{equation}
\Delta z_e=(1,-1,0)^T,\qquad \Delta z_p=(-1,0,1)^T ,
\end{equation}
and the concerted step changes them by the sum. With $\Delta z_e$ and $\Delta z_p$ as the columns of a matrix $D$, define
\begin{equation}
\Lambda=\tfrac12 D^TKD=\begin{pmatrix}\lambda_e&\lambda_\times\\ \lambda_\times&\lambda_p\end{pmatrix},
\qquad \lambda_\times=\tfrac12\,\Delta z_e^TK\,\Delta z_p .
\end{equation}
The cross energy $\lambda_\times$ is thus linear in each of the two charge shifts.

The two solvent coordinates are $X=D^T(v-v_0)$, where $v_0$ is the minimum of the reactant state. The label $n=(n_e,n_p)^T$, with entries 0 or 1, tells which transfers have taken place. Minimizing $G$ over $v$ at fixed $X$ gives
\begin{equation}
G_n(X)=G_n^\circ+\tfrac14\,(X+2\Lambda n)^T\Lambda^{-1}(X+2\Lambda n).
\end{equation}
The minimum of state $m$ lies at $X=-2\Lambda m$. There, surface $n$ stands above its own minimum by $(n-m)^T\Lambda(n-m)$. For the concerted step, $n-m=(1,1)^T$, and
\begin{equation}
\lambda=\lambda_e+\lambda_p+2\lambda_\times .
\end{equation}
Since $K$ is positive definite, as shown below, the Cauchy--Schwarz inequality gives
\begin{equation}
|\lambda_\times|\le\sqrt{\lambda_e\lambda_p}.
\end{equation}

The reactant and product surfaces of the concerted step differ by $\Delta G^\circ+\lambda+X_e+X_p$. They cross on the line $X_e+X_p=-(\lambda+\Delta G^\circ)$, and the lowest point of this line has the height
\begin{equation}
\Delta G^\ddagger=\frac{(\lambda+\Delta G^\circ)^2}{4\lambda},\qquad
\frac{\partial\Delta G^\ddagger}{\partial\lambda}=\frac14\left[1-\left(\frac{\Delta G^\circ}{\lambda}\right)^2\right]
\end{equation}
above the reactant minimum. At fixed $\Delta G^\circ$ the barrier therefore moves in the same direction as $\lambda$ when $|\Delta G^\circ|<\lambda$.

\subsection*{The three-sphere model}

Each charge is spread uniformly over the surface of its sphere, and the spheres do not overlap. The reorganization energy of a charge shift is taken as its Coulomb energy in vacuum times $1/\varepsilon_\infty-1/\varepsilon_s$, where $\varepsilon_\infty$ and $\varepsilon_s$ are the optical and static relative permittivities and $\varepsilon_s>\varepsilon_\infty$. Hence
\begin{equation}
K_{ii}=\frac{C}{a_i},\qquad K_{ij}=\frac{C}{R_{ij}},\qquad
C=\frac{e^2}{4\pi\varepsilon_0}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right),
\end{equation}
with radii $a_i$ and center distances $R_{ij}$. The Coulomb energy is the integral of $\varepsilon_0|\mathbf E|^2/2$ over space, which is positive for every nonzero set of charges, so $K$ is positive definite. Insertion of the charge shifts gives
\begin{align}
\lambda_e&=C\left(\frac1{2a_D}+\frac1{2a_A}-\frac1{R_{DA}}\right),\\
\lambda_p&=C\left(\frac1{2a_D}+\frac1{2a_B}-\frac1{R_{DB}}\right),\\
\lambda_\times&=\frac C2\left(-\frac1{a_D}+\frac1{R_{DA}}+\frac1{R_{DB}}-\frac1{R_{AB}}\right),
\end{align}
and their combination is
\begin{equation}
\lambda=C\left(\frac1{2a_A}+\frac1{2a_B}-\frac1{R_{AB}}\right).
\end{equation}
The donor radius has dropped out: the donor loses one negative and one positive charge, so its net charge does not change. The angle $\theta$ between the transfers enters through
\begin{equation}
R_{AB}^2=R_{DA}^2+R_{DB}^2-2R_{DA}R_{DB}\cos\theta .
\end{equation}

All parameters of the reference complex are assumed: $a_D=$ 3.5 \AA, $a_A=$ 4 \AA, $a_B=$ 3 \AA, $R_{DA}=$ 8 \AA, $R_{DB}=$ 7 \AA, $\varepsilon_\infty=$ 1.8 and $\varepsilon_s=$ 36. The driving free energy $\Delta G^\circ=$ −0.4 eV is also assumed and is held fixed in changes (a) to (d). At $\theta=$ 90$^\circ$ the model gives $\lambda_e=$ 1.09 eV, $\lambda_p=$ 1.27 eV and $\lambda_\times=$ −0.425 eV, hence $\lambda=$ 1.50 eV.

Perpendicular directions do not make the cross energy vanish here. Both transfers change the charge of the donor, with opposite signs, and this gives the term $-C/(2a_D)$. Because $1/a_D$ exceeds $1/R_{DA}+1/R_{DB}$ in the reference complex, $\lambda_\times$ is negative at every angle that keeps the spheres apart.

\subsection*{Responses}

\paragraph{(a) Angle between the transfers.}
\emph{Reasoning.} Turning the base about the donor leaves $\lambda_e$ and $\lambda_p$ unchanged. The concerted step puts a negative charge on A and a positive one on B. Moving A and B apart weakens the cancellation of their fields, so $\lambda$ must rise; moving them together must lower it. The term at stake is $C/R_{AB}$, which is 0.715 eV at the start. When the base moves to the side opposite the oxidant, $R_{AB}$ grows by a factor of 1.41, and the fraction 0.291 of this term is lost.

\emph{Calculation.} At 180$^\circ$, $\lambda$ rises by 0.208 eV. At 60$^\circ$ it falls by 0.292 eV. The slope at the right angle,
\begin{equation}
\frac{\partial\lambda}{\partial\theta}=\frac{C\,R_{DA}R_{DB}\sin\theta}{R_{AB}^3},
\end{equation}
is 6.18 meV per degree. Extended linearly to 60$^\circ$, it predicts a fall of 0.186 eV, which is less than the full formula gives. At 300 K, the move to 180$^\circ$ divides the Boltzmann factor $\exp(-\Delta G^\ddagger/k_BT)$ by 6.6.

\paragraph{(b) Smaller donor.}
\emph{Reasoning.} Let $a_D$ shrink to an assumed value of 3 \AA{} with all centers fixed. Each single transfer charges the donor, and a smaller charged sphere has a stronger field at its surface, so $\lambda_e$ and $\lambda_p$ rise. The concerted step leaves the donor with its old charge, so $\lambda$ must stay the same. The cross energy must therefore fall by as much as each single energy rises.

\emph{Calculation.} Both $\lambda_e$ and $\lambda_p$ rise by 0.181 eV, and $\lambda_\times$ falls by 0.181 eV. In the sum, two increases cancel twice the decrease, and the change of $\lambda$ is 0.

\paragraph{(c) More distant oxidant.}
\emph{Reasoning.} Let $R_{DA}$ grow to an assumed value of 10 \AA{} at the same right angle. The electron travels farther, so $\lambda_e$ rises. In the concerted step, however, the relevant distance is $R_{AB}$, the hypotenuse, which grows by less than the leg $R_{DA}$. Thus $\lambda$ rises, but by less than $\lambda_e$, and $\lambda_\times$ becomes more negative.

\emph{Calculation.} The electron-transfer energy rises by 0.190 eV and $\lambda$ by 0.0923 eV. The cross term takes back 51 percent of the rise in $\lambda_e$.

\paragraph{(d) Less polar solvent.}
\emph{Reasoning.} Let $\varepsilon_s$ fall to an assumed value of 9 at fixed $\varepsilon_\infty$. The inertial part of the polarization shrinks, so the magnitudes of all three energies fall by one common factor. The ratio $\lambda_\times/\sqrt{\lambda_e\lambda_p}$ depends on geometry alone and stays at −0.363. Although $\varepsilon_s$ falls by a factor of 4.00, the response is modest, since $1/\varepsilon_s$ is the smaller of the two terms in $C$.

\emph{Calculation.} The common factor is 0.842, and $\lambda$ falls by 0.237 eV.

\paragraph{(e) Proton transfer reversed.}
\emph{Reasoning.} Let the step start from the state in which the proton alone has moved and end in the state in which the electron alone has moved. The electron leaves the donor while the proton returns to it, so $n-m=(1,-1)^T$. The cross term changes sign:
\begin{equation}
\lambda_{\rm rev}=\lambda_e+\lambda_p-2\lambda_\times .
\end{equation}
The charge of the donor now rises by two units instead of staying the same. With $\lambda_\times<0$, the reorganization energy must increase, by $4|\lambda_\times|$.

\emph{Calculation.} The result is $\lambda_{\rm rev}=$ 3.20 eV, which is 1.70 eV above the concerted value and 2.13 times as large.

\subsection*{Summary of the responses}

All entries are in eV and belong to the assumed model. In the last row, the cross energy is given for the reversed proton shift. No barrier is listed there because no driving free energy was set for that step.

\begin{center}
\begin{tabular}{lccccc}
\hline
Change & $\lambda_e$ & $\lambda_p$ & $\lambda_\times$ & $\lambda$ & $\Delta G^\ddagger$\\
\hline
Reference & 1.086 & 1.267 & -0.425 & 1.502 & 0.202\\
(a) $\theta=$ 180$^\circ$ & 1.086 & 1.267 & -0.321 & 1.710 & 0.251\\
(a) $\theta=$ 60$^\circ$ & 1.086 & 1.267 & -0.571 & 1.210 & 0.136\\
(b) Smaller donor & 1.267 & 1.448 & -0.606 & 1.502 & 0.202\\
(c) Distant oxidant & 1.276 & 1.267 & -0.474 & 1.594 & 0.224\\
(d) Lower $\varepsilon_s$ & 0.914 & 1.067 & -0.358 & 1.265 & 0.148\\
(e) Proton reversed & 1.086 & 1.267 & 0.425 & 3.203 & ---\\
\hline
\end{tabular}
\end{center}

In changes (a) to (d), the charge shift of the concerted step has one negative unit on A and one positive unit on B. Its reorganization energy responds to their radii, to their separation and to the solvent factor. The cross energy carries the difference between this response and that of the two single transfers.